**First moment of a linear rotor's dipole spectrum**

For a rotor with H = L²/(2I) + V(u), where u is the unit dipole vector and I the moment of inertia, the spectrum of C(t) = <u(0)·u(t)> has first moment M1 = ħ/I at every temperature and for every V. The program asserts the double-commutator identity symbolically, acting on an arbitrary function with an arbitrary potential. It then asserts the moments by diagonalization for three potentials at three temperatures, from the initial slope of C(t), and for a rotor coupled to an oscillator. In all these cases the output shows M1·I/ħ = 1.000000, while the second moment and the single-component moment change. With the classical static response μ²/(kT), quadrature shows that the Debye form exceeds the sum rule beyond a finite cutoff and that the Rocard form with inertial coefficient I/(2kT) satisfies it. For HF at the frozen-core MP2/cc-pVTZ level, ħ/I is 41.8 cm⁻¹. Zero-point motion in the anharmonic potential lowers the moment by 1.8 % at 0 K, and centrifugal stretching lowers it by a further 0.2 % at 300 K.

## Numerical verification

```python
"""Sum rule under test: for a linear rotor H = L^2/(2I) + V(u), u = unit dipole
vector, the spectrum S(w) of C(t) = <u(0).u(t)> has first moment hbar/I for
every temperature and every V.  Hartree atomic units (hbar = 1), T in kelvin.
M0, M1, M2 = moments of S(w); I = moment of inertia; the example molecule is HF.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.special import gammaln, lpmv
from pyscf import gto, scf, mp, cc, lib
from pyscf.data import elements

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
KB = const.value('kelvin-hartree relationship')
CM = const.value('hartree-inverse meter relationship') / 100

# ---- symbolic double commutator acting on an arbitrary function ----
th, ph, inertia_s = sp.symbols('theta phi I', positive=True)
f = sp.Function('f')(th, ph)
V_s = sp.Function('V')(th, ph)


def ham(g):
    lap = (sp.diff(sp.sin(th) * sp.diff(g, th), th) / sp.sin(th)
           + sp.diff(g, ph, 2) / sp.sin(th)**2)
    return -lap / (2 * inertia_s) + V_s * g


total = 0
for c in (sp.sin(th)*sp.cos(ph), sp.sin(th)*sp.sin(ph), sp.cos(th)):
    once = ham(c * f) - c * ham(f)
    double = c * once - (ham(c * c * f) - c * ham(c * f))
    assert sp.simplify(sp.expand(double - (1 - c**2) * f / inertia_s)) == 0
    total += c * once
assert sp.simplify(sp.expand(total - f / inertia_s)) == 0


# ---- HF potential curve and moment of inertia ----
def energy(r, basis, method='MP2'):
    mol = gto.M(atom=[['F', (0, 0, 0)], ['H', (0, 0, r)]], unit='Bohr',
                basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    if method == 'MP2':
        return mp.MP2(mf, frozen=1).run().e_tot
    solver = cc.CCSD(mf, frozen=1)
    solver.conv_tol = 1e-9
    solver.kernel()
    assert solver.converged
    return solver.e_tot


r_lo, r_hi, n_r = 1.1, 2.6, 12
nodes = np.cos(np.pi * (np.arange(n_r) + 0.5) / n_r)
r_pts = 0.5 * (r_lo + r_hi) + 0.5 * (r_hi - r_lo) * nodes
e_pts = np.array([energy(r, 'cc-pvtz') for r in r_pts])
# the smooth electronic part is interpolated, nuclear repulsion 9/r added back
smooth = np.polynomial.Chebyshev.fit(r_pts, e_pts - 9 / r_pts, n_r - 1,
                                     domain=[r_lo, r_hi])


def curve(r):
    return smooth(r) + 9 / r


r_e = brentq(lambda r: smooth.deriv()(r) - 9 / r**2, 1.5, 2.0)
force_k = smooth.deriv(2)(r_e) + 18 / r_e**3
step = 0.05
ends = np.array([r_e - step, r_e + step])


def bond_shift(energies):
    """Linear shift of the minimum when the curve is replaced by another."""
    d = np.asarray(energies) - curve(ends)
    return -(d[1] - d[0]) / (2 * step * force_k)


direct = np.array([energy(r, 'cc-pvtz') for r in ends])
interp_err = np.max(np.abs(direct - curve(ends)))
assert interp_err < 2e-5 and abs(bond_shift(direct)) < 5e-4
shift_qz = bond_shift([energy(r, 'cc-pvqz') for r in ends])
shift_cc = bond_shift([energy(r, 'cc-pvtz', 'CCSD') for r in ends])
assert abs(shift_qz) < 0.01 and abs(shift_cc) < 0.02

amu = const.value('atomic mass constant') / const.m_e
m_h = const.m_p / const.m_e + 1
m_f = elements.MASSES[9] * amu
m_red = m_h * m_f / (m_h + m_f)
I = m_red * r_e**2
print(f"HF bond length, MP2/cc-pVTZ: {r_e:.4f} bohr")
print(f"larger interpolation error at two test points: {interp_err:.1e} hartree")
print(f"bond shift cc-pVTZ to cc-pVQZ: {shift_qz:+.5f} bohr")
print(f"bond shift MP2 to CCSD (cc-pVTZ): {shift_cc:+.5f} bohr")
print(f"reduced mass: {m_red:.2f} electron masses")
print(f"moment of inertia I: {I:.1f} a.u.")
print(f"hbar/I: {1/I:.4e} a.u. = {CM/I:.2f} cm^-1")
print(f"relative change of hbar/I, QZ basis: {-200*shift_qz/r_e:+.2f} %")
print(f"relative change of hbar/I, CCSD: {-200*shift_cc/r_e:+.2f} %")


# ---- rotor matrices by quadrature on the sphere ----
def rotor(lmax, n_th=44, n_ph=80):
    x, w = np.polynomial.legendre.leggauss(n_th)
    p = 2 * np.pi * np.arange(n_ph) / n_ph
    X, P = [a.ravel() for a in np.meshgrid(x, p, indexing='ij')]
    W = np.repeat(w, n_ph) * 2 * np.pi / n_ph
    cols, l_of = [], []
    for l in range(lmax + 1):
        for m in range(-l, l + 1):
            k = abs(m)
            norm = np.sqrt((2*l + 1) / (4*np.pi)
                           * np.exp(gammaln(l-k+1) - gammaln(l+k+1)))
            leg = np.repeat(lpmv(k, l, x), n_ph)
            cols.append(norm * leg * np.exp(1j * m * P))
            l_of.append(l)
    Y = np.array(cols).T
    s = np.sqrt(1 - X**2)
    u = np.array([s * np.cos(P), s * np.sin(P), X])
    l_of = np.array(l_of)

    def matrix(g):
        return Y.conj().T @ ((W * g)[:, None] * Y)
    return u, matrix, l_of * (l_of + 1.0)


def analyse(H, comps, T):
    """Moments from the explicit sum over all pairs of eigenstates."""
    E, U = eigh(H)
    p = np.exp(-(E - E[0]) / (KB * T))
    p /= p.sum()
    gap = E[None, :] - E[:, None]
    rot = [U.conj().T @ c @ U for c in comps]
    line = [p[:, None] * np.abs(c)**2 for c in rot]
    tot = sum(line)
    mean = np.array([np.sum(p * np.diag(c).real) for c in rot])
    return dict(M0=tot.sum(), M1=(tot*gap).sum(), M2=(tot*gap**2).sum(),
                up=(tot*gap)[gap > 0].sum(), down=(tot*gap)[gap < 0].sum(),
                c0=np.array([a.sum() for a in line]),
                c1=np.array([(a*gap).sum() for a in line]),
                mean2=mean @ mean, p=p, U=U)


u, matrix, L2 = rotor(16)
assert np.allclose(matrix(np.ones(u.shape[1])), np.eye(len(L2)), atol=1e-10)
u_mat = [matrix(c) for c in u]
A_polar, A_well, A_xy = 1e-3, 2e-3, 5e-4
axis = np.array([1.0, 2.0, 2.0]) / 3
potentials = {
    'free': 0 * u[2],
    'polar': -A_polar * u[2],
    'well': -A_well * np.exp(3 * (axis @ u - 1)) + A_xy * u[0] * u[1]}
print(f"polar: V = -A u_z, A = {A_polar:.1e} hartree")
print("well: V = -B exp[3(n.u-1)] + D u_x u_y, n = (1,2,2)/3,")
print(f"  B = {A_well:.1e} hartree, D = {A_xy:.1e} hartree")
print("Columns: M1*I, M2*I^2, z-only normalized M1*I, <u_z^2>")
for name, pot in potentials.items():
    H = np.diag(L2 / (2 * I)) + matrix(pot)
    for T in (20, 100, 300):
        q = analyse(H, u_mat, T)
        L2_mean = np.sum(q['p'] * (np.abs(q['U'])**2 * L2[:, None]).sum(0))
        assert abs(q['M0'] - 1) < 1e-6
        assert abs(q['M1'] * I - 1) < 1e-6
        assert abs(q['M2'] * I**2 / (L2_mean + 1) - 1) < 1e-6
        assert np.allclose(q['c1'] * I, (1 - q['c0']) / 2, atol=1e-6)
        z_norm = q['c1'][2] / q['c0'][2] * I
        print(f"{name:5s} {T:3d} K: {q['M1']*I:.6f} {q['M2']*I**2:8.4f}"
              f" {z_norm:.4f} {q['c0'][2]:.4f}")
        if name == 'free':
            assert abs(z_norm - 1) < 1e-6
            print(f"  upward part*I {q['up']*I:.4f},"
                  f" downward part*I {q['down']*I:.4f}")
        if name == 'polar' and T == 20:
            assert abs(z_norm - 1) > 0.1
            print(f"  |<u>|^2 = {q['mean2']:.4f}; M1*I if this static part"
                  f" is removed: {q['M1']*I/(1-q['mean2']):.4f}")

# ---- initial slope of C(t) from propagated operators (well, 300 K) ----
rho = (q['U'] * q['p']) @ q['U'].conj().T
dt = 1.0
prop = expm(1j * H * dt)


def corr(P):
    return sum(np.trace(rho @ c @ P @ c @ P.conj().T) for c in u_mat)


slope = (corr(prop) - corr(prop.conj().T)) / (2j * dt)
assert abs(slope * I - 1) < 1e-4
print(f"-i C'(0)*I from propagation, well, 300 K: {slope.real*I:.6f}")

# ---- rotor coupled to one oscillator of the surroundings ----
ub, matb, L2b = rotor(9)
n_osc, w_osc, g_osc, T_b = 7, 5e-4, 3e-4, 100
lower = np.diag(np.sqrt(np.arange(1, n_osc)), 1)
q_osc = (lower + lower.T) / np.sqrt(2)
one_b = np.eye(n_osc)
ub_mat = [matb(c) for c in ub]
H_b = (np.kron(np.diag(L2b / (2*I)), one_b)
       + np.kron(np.eye(len(L2b)), np.diag(w_osc * np.arange(n_osc)))
       + g_osc * np.kron(ub_mat[2], q_osc))
bath = analyse(H_b, [np.kron(c, one_b) for c in ub_mat], T_b)
assert abs(bath['M1'] * I - 1) < 1e-5
print(f"oscillator quantum {w_osc:.1e} hartree, coupling {g_osc:.1e} hartree")
print(f"M1*I, rotor coupled to oscillator, {T_b} K: {bath['M1']*I:.6f}")

# ---- Debye and inertial (Rocard) response against the sum rule ----
tau, T_d = 1e4, 300
kT = KB * T_d
a_in = I / (2 * kT)


def debye_moment(cut):
    """First moment * I up to a cutoff, static response mu^2/kT."""
    return I / (np.pi * kT * tau) * (cut - np.arctan(cut * tau) / tau)


for cut in (1e-3, 1e-2):
    num = quad(lambda w: w * w * tau / (1 + (w*tau)**2), 0, cut,
               epsabs=0, epsrel=1e-10, limit=200)[0] * I / (np.pi * kT)
    assert abs(num / debye_moment(cut) - 1) < 1e-7
    print(f"Debye M1*I up to cutoff {cut:.0e} a.u.: {num:.4f}")
w_cross = brentq(lambda w: debye_moment(w) - 1, 1e-5, 1.0)
scale = tau / a_in


def rocard(angle):
    w = scale * np.tan(angle)
    val = w * w * tau / ((1 - a_in * w * w)**2 + (w * tau)**2)
    return val * scale / np.cos(angle)**2


roc = quad(rocard, 0, np.pi/2 - 1e-9, epsabs=0, epsrel=1e-9, limit=400)[0]
roc *= I / (np.pi * kT)
assert abs(roc - 1) < 1e-6
print(f"relaxation time tau: {tau:.0e} a.u.; temperature: {T_d} K")
print(f"cutoff where Debye M1 reaches hbar/I: {w_cross:.3e} a.u.")
print(f"that cutoff times tau: {w_cross*tau:.1f}")
print(f"Rocard M1*I, all frequencies: {roc:.6f}")

# ---- vibrating HF: size of what the rigid rotor neglects ----
grid = np.linspace(r_lo, r_hi, 82)[1:-1]
dx = grid[1] - grid[0]
diff = np.arange(len(grid))[:, None] - np.arange(len(grid))[None, :]
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kin = kin * (-1.0)**np.abs(diff) / (2 * m_red * dx**2)
levels = [eigh(kin + np.diag(curve(grid) + l*(l+1) / (2*m_red*grid**2)))
          for l in range(15)]
inv_inertia = np.array([np.sum(v[:, 0]**2 / (m_red * grid**2))
                        for _, v in levels])
for l in (0, 4):
    E0, vec0 = levels[l][0][0], levels[l][1][:, 0]
    line_sum = 0
    for l2, weight in ((l + 1, (l+1) / (2*l+1)), (l - 1, l / (2*l+1))):
        if l2 >= 0:
            E2, vec2 = levels[l2]
            line_sum += weight * np.sum((vec2.T @ vec0)**2 * (E2 - E0))
    assert abs(line_sum / inv_inertia[l] - 1) < 1e-7
E_l = np.array([e[0] for e, _ in levels])
pop = (2*np.arange(15) + 1) * np.exp(-(E_l - E_l[0]) / (KB * 300))
hot = np.sum(pop * inv_inertia) / pop.sum()
assert hot < inv_inertia[0]
quantum = levels[0][0][1] - levels[0][0][0]
print(f"vibrational quantum of HF: {quantum:.5f} hartree")
print(f"vibrating HF, M1*I at 0 K: {inv_inertia[0]*I:.5f}")
print(f"vibrating HF, M1*I at 300 K: {hot*I:.5f}")
print(f"thermal change 0 to 300 K: {100*(hot/inv_inertia[0]-1):+.3f} %")
print("all good")
```

Running it gives:

```
HF bond length, MP2/cc-pVTZ: 1.7347 bohr
larger interpolation error at two test points: 7.4e-08 hartree
bond shift cc-pVTZ to cc-pVQZ: -0.00157 bohr
bond shift MP2 to CCSD (cc-pVTZ): -0.00531 bohr
reduced mass: 1744.61 electron masses
moment of inertia I: 5250.1 a.u.
hbar/I: 1.9047e-04 a.u. = 41.80 cm^-1
relative change of hbar/I, QZ basis: +0.18 %
relative change of hbar/I, CCSD: +0.61 %
polar: V = -A u_z, A = 1.0e-03 hartree
well: V = -B exp[3(n.u-1)] + D u_x u_y, n = (1,2,2)/3,
  B = 2.0e-03 hartree, D = 5.0e-04 hartree
Columns: M1*I, M2*I^2, z-only normalized M1*I, <u_z^2>
free   20 K: 1.000000   1.2613 1.0000 0.3333
  upward part*I 1.0434, downward part*I -0.0434
free  100 K: 1.000000   3.9843 1.0000 0.3333
  upward part*I 1.4055, downward part*I -0.4055
free  300 K: 1.000000  10.6400 1.0000 0.3333
  upward part*I 1.9573, downward part*I -0.9573
polar  20 K: 1.000000   2.7686 0.2671 0.6518
  |<u>|^2 = 0.6090; M1*I if this static part is removed: 2.5574
polar 100 K: 1.000000   4.3232 0.4571 0.5224
polar 300 K: 1.000000  10.6960 0.8353 0.3745
well   20 K: 1.000000   4.3656 0.6567 0.4323
well  100 K: 1.000000   4.9697 0.7273 0.4074
well  300 K: 1.000000  10.7437 0.9149 0.3534
-i C'(0)*I from propagation, well, 300 K: 1.000000
oscillator quantum 5.0e-04 hartree, coupling 3.0e-04 hartree
M1*I, rotor coupled to oscillator, 100 K: 1.000000
Debye M1*I up to cutoff 1e-03 a.u.: 0.1500
Debye M1*I up to cutoff 1e-02 a.u.: 1.7316
relaxation time tau: 1e+04 a.u.; temperature: 300 K
cutoff where Debye M1 reaches hbar/I: 5.840e-03 a.u.
that cutoff times tau: 58.4
Rocard M1*I, all frequencies: 1.000000
vibrational quantum of HF: 0.01827 hartree
vibrating HF, M1*I at 0 K: 0.98194
vibrating HF, M1*I at 300 K: 0.98000
thermal change 0 to 300 K: -0.198 %
all good
```
